# Why a Small Density of States Cannot Beat the Thermal Swing Limit

Take two model transistors that differ in one respect: the second channel has ten times the density of states of the first. At a gate voltage of 0.1 V, well below threshold, each needs 62.55 mV of gate voltage to change its current by a factor of ten. If a small density of states sharpened the switching, the first should have won clearly. Instead the two agree to four figures.

## The belief and its appeal

The belief is this. A low-dimensional channel with few states has a small quantum capacitance. This capacitance lies in series with that of the gate insulator, and in a series pair the smaller capacitor takes most of the voltage. The gate therefore moves the channel potential very effectively, and with few enough states the transistor should switch with less than 60 mV per decade of current at room temperature.

The series picture is sound as long as the quantum capacitance really is the smaller of the pair and other couplings are weak. That is a condition, not a guarantee: even the light InP channel treated below has a gate control under one half once the gate voltage exceeds about 0.54 V. The conclusion fails because "most of the voltage" can grow no further than "all of the voltage". What remains after perfect gate control is the thermal spread of the electrons in the source, which the channel's density of states does not alter.

## Gate control

I use atomic units in the algebra, with \(e=\hbar=m_e=1\) and \(4\pi\varepsilon_0=1\), so a voltage and the energy it gives an electron have the same numerical value. Capacitance, electron number and current are per unit area or width as appropriate.

Let \(\phi\) be the electrostatic potential at the top of the channel barrier. This point couples to the gate through \(C_g>0\) and to the source, drain and body through \(C_i\), with \(C_p=\sum_i C_i\). Its electron charge is \(-N\), which must equal the sum of each capacitance times its potential difference. Hence

\[
N=C_g(U_g-\phi)+\sum_i C_i(V_i-\phi),
\]

where \(U_g\) is the gate potential. Write \(\phi=\phi_0+\psi\), with \(\phi_0\) a reference value. The voltages \(V_i\) are held fixed, so every term without \(U_g\) or \(\psi\) is a constant. Absorbing these constants in the zero of the gate voltage, now called \(V_g\), gives

\[
C_g(V_g-\psi)=C_p\psi+N(\psi).
\]

Positive \(\psi\) lowers the barrier. Its top lies at \(E_0-\psi\) above the source Fermi level. With \(\varepsilon\) the energy above the barrier top, the source and drain occupations are

\[
f_S=\frac{1}{e^{(\varepsilon+E_0-\psi)/kT}+1},\qquad
f_D=\frac{1}{e^{(\varepsilon+E_0-\psi+V_d)/kT}+1},
\]

with drain voltage \(V_d>0\). In a ballistic channel the source fills the half of the states that move towards the drain, and the drain fills the other half:

\[
N=\tfrac12\int_0^\infty D(\varepsilon)\,(f_S+f_D)\,d\varepsilon .
\]

To differentiate, put \(f=1/(e^x+1)\). Then \(df/dx=-e^x/(e^x+1)^2=-f(1-f)\), and \(dx/d\psi=-1/kT\), so \(df/d\psi=f(1-f)/kT\). The quantum capacitance is therefore

\[
C_q\equiv\frac{dN}{d\psi}=\frac{1}{2kT}\int_0^\infty D\,[f_S(1-f_S)+f_D(1-f_D)]\,d\varepsilon\ \ge 0 .
\]

Differentiating the charge balance with respect to \(V_g\) gives \(C_g(1-\psi')=(C_p+C_q)\psi'\), where \(\psi'=d\psi/dV_g\). Collecting the terms in \(\psi'\),

\[
\frac{d\psi}{dV_g}=\frac{C_g}{C_g+C_p+C_q}\le 1 .
\]

This is the series divider. As \(D\to0\), gate control tends to \(C_g/(C_g+C_p)\). It reaches unity only if the parasitic coupling \(C_p\) vanishes as well.

The quantum capacitance contains occupations as well as states. For a parabolic band in two dimensions, the states with both spins number \(2\,d^2k/(2\pi)^2=k\,dk/\pi\) per area. Since \(d\varepsilon=k\,dk/m\), this gives \(D=m/\pi\). Because \(\psi\) and \(\varepsilon\) enter \(f\) with opposite signs, \(df/d\psi=-df/d\varepsilon\), and the integral runs from \(f(0)\) to zero:

\[
C_q=\frac{m}{2\pi}\,[f_S(0)+f_D(0)] .
\]

Below threshold \(f_S(0)\) is exponentially small, so \(C_q\) is too, even when \(m\) is large. The voltage loss that a small density of states is meant to cure has not yet begun.

## The thermal factor

The current is carried by transverse modes. In one mode the number of states per length is \(dk/2\pi\) for each spin, and each state carries its velocity \(d\varepsilon/dk\). The product is \(d\varepsilon/2\pi\), with the band shape cancelled. Two spins give

\[
I=\frac1\pi\int_0^\infty M(\varepsilon)(f_S-f_D)\,d\varepsilon .
\]

Here \(M\ge0\) is the number of modes per width, multiplied by their transmission. I assume that \(M\) depends on \(\varepsilon\) alone, which means that the barrier moves rigidly with \(\psi\). Then only the occupations change:

\[
\frac{dI}{d\psi}=\frac{1}{\pi kT}\int_0^\infty M\,[f_S(1-f_S)-f_D(1-f_D)]\,d\varepsilon .
\]

The bracket equals \((f_S-f_D)-(f_S^2-f_D^2)=(f_S-f_D)(1-f_S-f_D)\). Dividing by \(I\) leaves an average, written \(\langle\cdot\rangle\), whose weight \(M(f_S-f_D)\) is never negative:

\[
\frac{d\ln I}{d\psi}=\frac{1-\langle f_S+f_D\rangle}{kT}\le\frac1{kT}.
\]

A filled state cannot be filled further, so occupation weakens the exponential.

The swing is \(S=dV_g/d\log_{10}I=\ln10\,/(d\ln I/dV_g)\). By the chain rule \(d\ln I/dV_g\) is the product of the two slopes found above, so

\[
S=kT\ln10\;\frac{1+(C_p+C_q)/C_g}{1-\langle f_S+f_D\rangle}.
\]

Where the current rises with gate voltage, the denominator is positive and at most one, while the numerator is at least one. Hence \(S\ge kT\ln10\), whatever the functions \(D\) and \(M\), for electrons that interact only through the charge balance above.

A wire with a single fully transmitting mode shows this for one dimension. Let the drain voltage be large enough to neglect \(f_D\), and put \(y=e^{(\psi-E_0)/kT}\). With \(M=1\) the current is \((kT/\pi)\ln(1+y)\). Since \(dy/d\psi=y/kT\),

\[
\frac{d\ln I}{d\psi}=\frac1{kT}\,\frac{y/(1+y)}{\ln(1+y)} .
\]

The second fraction is at most one, because \(\ln(1+y)=\int_0^y dt/(1+t)\) and the integrand is nowhere below \(1/(1+y)\). When the barrier top reaches the source Fermi level, \(y=1\) and the fraction is \(1/(2\ln2)\). Even with perfect gate control, the swing there is \(2\ln2\approx1.39\) times the thermal floor.

## The numbers

The first channel is a thin InP well, chosen because its light, nearly isotropic electron mass gives few states. The parameters are rough typical ones:

- mass 0.08 of the free-electron mass
- well 5 nm thick, relative permittivity 12.5
- oxide 4 nm thick, relative permittivity 16
- gate length 30 nm
- \(V_d=0.5\) V, \(T=300\) K

The mass is the bulk value. In a 5 nm hard-wall well, nonparabolicity raises it to roughly 0.10, which adds about 1 mV per decade to the InP swing at 0.4 V and about 8 at 0.6 V. The comparison channel is fictitious, with mass 0.80. Both channels are given a single subband. For InP the second subband of the hard-wall well lies 0.56 eV higher and does not matter. For mass 0.80 it would lie only 0.056 eV higher; including the higher subbands would raise the heavy-channel swing from 95.6 to 98.0 mV per decade at 0.4 V and from 388 to 398 at 0.6 V, and its span to 500 μA/μm from 0.733 to 0.742 V. Everything else is held fixed, including the barrier \(E_0=0.45\) eV at zero gate voltage. In a real pair this would require different gate work functions, because the confinement energies would differ.

Treating the electrons as a sheet at the middle of the well puts half its thickness in series with the oxide. For the spread-out charge of the lowest subband the effective depth is nearer 2 nm and \(C_g\) is about 10 to 15 % larger, which lowers the swings tabulated below at 0.4 and 0.6 V by less than 2 %. I keep the sheet. In ordinary units

\[
C_g=\frac{\varepsilon_0}{4/16+2.5/12.5\ \text{nm}}=\frac{\varepsilon_0}{0.45\ \text{nm}}=1.97\ \mu\text{F/cm}^2 .
\]

I take \(C_p=0.10\ \mu\text{F/cm}^2\). This is an assumed and favourable value. The gate control of 0.95 that it implies is what a double gate reaches at this length, and a single gate falls short of it. The thermal energy is 0.02585 eV, so the floor is 59.53 mV per decade.

At \(V_g=0.1\) V the barrier is 0.355 eV, and \(f_S(0)\approx e^{-0.355/0.02585}\approx1.1\times10^{-6}\). With all source-fed states at the barrier top filled, \(m/2\pi\) corresponds to 2.68 μF/cm² for InP. The actual quantum capacitance is therefore about \(3\times10^{-6}\) μF/cm², and about \(3\times10^{-5}\) μF/cm² for the heavy channel. Both are negligible beside \(C_g\). What remains is the parasitic coupling:

\[
S\approx59.53\left(1+\frac{0.100}{1.968}\right)=62.55\ \text{mV per decade}.
\]

This explains the agreement at the start. The density of states has dropped out of the swing.

At higher gate voltage I solved the charge balance by root finding, did the energy integrals by Gauss–Legendre quadrature and found the swing from small differences in \(V_g\). In the table, "control" is \(d\psi/dV_g\) and "thermal" is \(1-\langle f_S+f_D\rangle\).

| Channel | \(V_g\) (V) | Control | Thermal | \(S\) (mV/decade) |
|---|---|---|---|---|
| InP | 0.3 | 0.950 | 0.999 | 62.7 |
| heavy | 0.3 | 0.931 | 0.999 | 64.0 |
| InP | 0.4 | 0.884 | 0.979 | 68.8 |
| heavy | 0.4 | 0.631 | 0.986 | 95.6 |
| InP | 0.6 | 0.446 | 0.523 | 256 |
| heavy | 0.6 | 0.177 | 0.867 | 388 |

At the tabulated voltages, near and moderately above threshold, the light channel does better. It loses less gate control, but its barrier falls further and its states fill more, so its thermal factor is the worse of the two. At 0.6 V the swing is \(59.53/(0.446\times0.523)\), about 255 mV per decade from these rounded factors.

## What few states do buy

The advantage near threshold can be estimated. For a parabolic two-dimensional band, transverse wave numbers between \(-k\) and \(k\) are spaced by \(2\pi\) divided by the width, so \(M=k/\pi=\sqrt{2m\varepsilon}/\pi\) for full transmission. While the occupations are small and the drain contributes little, both \(I\) and \(C_q\) contain the factor \(e^{(\psi-E_0)/kT}\). Their prefactors scale as \(\sqrt m\) and \(m\). Eliminating the exponential gives

\[
I\propto\frac{C_q}{\sqrt m}
\]

at fixed temperature. For the same loss of gate control, a tenfold lighter channel carries \(\sqrt{10}\approx3.2\) times the current. Equal loss of control means ten times the occupation in the light channel, so its thermal factor is a little worse. At equal swing the current ratio for these two channels is about 2.6. The region of nearly thermal switching is extended upward by about 0.4 decade of current, but it is not made steeper.

The gate voltage needed to span a current range adds up these effects. From 0.001 to 100 μA/μm is five decades, for which the floor is \(5\times59.53\) mV, or 0.298 V. The InP channel needs 0.344 V and the heavy one 0.397 V. Parasitic coupling alone would give \(5\times62.55\) mV, or 0.313 V. The remaining 0.031 V for InP and 0.084 V for the heavy channel come from quantum capacitance and state filling. If the upper current is 500 μA/μm, the needs are 0.486 V and 0.733 V, against a floor of 0.339 V.

So a smaller density of states can lower the operating voltage without breaking the limit. Nor does the saving continue indefinitely as \(m\) falls. Because \(M\propto\sqrt m\), a fixed upper current eventually requires strongly filled states, and the voltage span must grow again.

There is also a saving in charge, which is easily mistaken for a steeper switch. The chain rule gives

\[
\frac{dN}{dV_g}=C_q\frac{d\psi}{dV_g}=\frac{C_gC_q}{C_g+C_p+C_q}.
\]

At 0.6 V this channel charge per volt is 1.05 μF/cm² for InP and 1.60 μF/cm² for the heavy channel. Less charge per volt is useful, but the swing counts volts per factor of ten in current. Below threshold, the density of states changes the prefactor of an exponential, and a prefactor does not change a logarithmic slope.

## Where the limit can fail

The bound needs a positive gate capacitance, and a negative one can break it, provided the reduction of the numerator of \(S\) outweighs state filling in the denominator. With \(C_g=-3.0\) μF/cm² and the same \(C_p\), the subthreshold swing is \(59.53(1-0.100/3.0)=57.5\) mV per decade. This assumes that the rest of the device stabilises the negative capacitance. The reduction of the numerator of \(S\) is proportional to \(C_p+C_q\). Below threshold \(C_q\) is negligible, so the density of states again hardly matters. Where \(C_q\) does count, a smaller density of states makes this reduction smaller. The numerator vanishes when \(C_p+C_q\) reaches \(|C_g|\), which the heavy channel does at about 49 μA/μm; beyond that point the potential is no longer a single-valued function of the gate voltage.

The bound also needs the source's thermal tail. Suppose that the source supplies no electrons above a fixed energy \(E_c\), and neglect the drain. The current integral then stops at \(a=E_c-E_0+\psi\). This upper limit rises with \(\psi\), so the derivative gains a term:

\[
\frac{dI}{d\psi}=\frac1{\pi kT}\int_0^a M f_S(1-f_S)\,d\varepsilon+\frac1\pi M(a)f_S(a).
\]

The last term is positive and is absent for a full thermal source. With \(E_c=0.40\) eV, the barrier top at 0.35 eV and perfect gate control, numerical integration gives 45.3 mV per decade. The gain comes from filtering the source energies, and such a device is no longer a conventional thermionic transistor.

Temperature moves the floor itself. In ordinary units it is \(kT\ln10/e\): 58.2 mV per decade at 20 °C, 59.5 at 300 K and 71.1 at 85 °C. It equals 60 at 302.4 K. A reading of 59 mV per decade in a room at 20 °C therefore breaks no limit.

## Beside a real device

The dimensions are plausible for a scaled III–V transistor, but the clean interface and ballistic channel are idealisations. Interface traps are a serious departure. A rough density of \(10^{12}\) per eV per cm² acts as 0.16 μF/cm² beside the 3.54 μF/cm² of the oxide alone, adding \(59.53\times0.16/3.54\approx2.7\) mV per decade. Poorer interfaces add more in proportion. Tunnelling from source to drain, estimated for a parabolic barrier 0.355 eV high and 30 nm long with Boltzmann occupation, raises the current by about 20 %. That share shrinks as the gate lowers the barrier, which adds about 0.9 mV per decade. These figures are for a symmetric barrier. Letting the same parabola fall a further 0.5 eV on the drain side gives nearly 40 % and 1.0 mV. For the heavy channel the symmetric barrier gives only 2 % and 0.1 mV, so tunnelling works against the light mass and removes the four-figure agreement below threshold. Simply added to 62.55, the two corrections give about 66 mV per decade. The assumed \(C_p\) matters more than either. Solving Laplace's equation in two dimensions for a single gate of these dimensions with abrupt contacts gives a gate control between about 0.87 (nothing under the well) and 0.68 (a substrate of the same permittivity as the well). The swing is then 69 to 88 mV per decade before traps are counted. Scattering would reduce the current. It leaves the subthreshold slope unchanged as long as the transmission, averaged over the thermal current spectrum above the barrier top, does not vary with gate voltage. If that average rises with the channel potential, \(M\) no longer depends on \(\varepsilon\) alone and the bound does not apply: a rise of 2 % per 10 mV cancels the parasitic loss in this model, and 5 % per 10 mV gives 55 mV per decade. Exchange between the electrons is also left out. A gate-screened Hartree–Fock estimate, taken as a rigid shift of the barrier top, cancels about 18 % of the \(C_q/C_g\) term below threshold for InP and 6 % for the heavy channel. It lowers the swings at 0.4 V to about 68 and 94 mV per decade and the spans to 500 μA/μm to about 0.47 and 0.71 V, and in this estimate the swing stays above the floor. At \(V_g=0.6\) V the model holds \(9\times10^{11}\) electrons per cm², a low density for a transistor driven fully on. A stronger drive would fill more states and move the device further from the thermal floor.
